# Why charged copper vacancies give one-eighth and neutral ones one-quarter

**Q:** I oxidize copper where Cu$_2$O is the only oxide and vary the oxygen pressure. I am told that a pressure exponent of 1/8 means singly charged copper vacancies, and 1/4 means neutral ones. Why should a charge on the vacancy halve an exponent?

**A:** Two quantities have to be kept apart: the vacancy concentration at a given pressure, and the rate at which the scale thickens. Let us begin with the concentration.

Take a crystal with a fixed number $M$ of copper atoms and let it absorb oxygen from an ideal gas of O$_2$ at pressure $P$. Each oxygen atom extends the oxygen lattice by one site. Because Cu$_2$O has two copper sites per oxygen site, two empty copper sites appear with it:

$$\tfrac12\,\mathrm{O_2}\;\rightarrow\;\mathrm{O_O}+2V .$$

Let $m_0$ vacancies be neutral and $m_-$ carry charge $-e$, each of the latter having released a hole. The number of oxygen atoms absorbed is $(m_0+m_-)/2$. Per oxygen atom, the free energy apart from configurations is $g-\tfrac12 kT\ln(P/P^\circ)$. Here $P^\circ$ is a reference pressure, and the factor 1/2 is there because one atom is half a molecule. Ionizing a vacancy costs $E_i$. Thus

$$G=\frac{m_0+m_-}{2}\left[g-\tfrac12kT\ln\frac{P}{P^\circ}\right]+m_-E_i-kT\ln W .$$

With $S=M+m_0+m_-$ copper sites and $h$ holes distributed over $H$ effective band states,

$$W=\frac{S!}{M!\,m_0!\,m_-!}\;\frac{H!}{h!\,(H-h)!} .$$

First vary $m_0$. For large numbers $\partial\ln W/\partial m_0=\ln(S/m_0)$, since $M$ is fixed while $S$ grows with $m_0$. Setting $\partial G/\partial m_0=0$ gives

$$\frac g2-\frac{kT}{4}\ln\frac{P}{P^\circ}=kT\ln\frac{S}{m_0}
\quad\Rightarrow\quad
\frac{m_0}{S}=e^{-g/2kT}\left(\frac{P}{P^\circ}\right)^{1/4}.$$

That is the neutral law. One factor 1/2 comes from splitting the molecule, the other from sharing one oxygen atom between two vacancies.

**Q:** And the charged ones?

**A:** Now vary $m_-$. Every new charged vacancy also brings a hole, so $h$ rises by one as well:

$$\frac{\partial\ln W}{\partial m_-}=\ln\frac{S}{m_-}+\ln\frac{H-h}{h}.$$

The minimum condition is therefore

$$\frac g2-\frac{kT}{4}\ln\frac{P}{P^\circ}+E_i=kT\ln\frac{S}{m_-}+kT\ln\frac{H-h}{h}.$$

Subtract the neutral condition and take $h\ll H$:

$$m_-h=He^{-E_i/kT}\,m_0 .$$

Per unit volume this reads $c_-p=Kc_0$, with $c_0$ and $c_-$ the two vacancy concentrations, $p$ the hole concentration and $K$ independent of pressure. If the holes come from the vacancies alone, neutrality requires $p=c_-$, and

$$c_-^2=Kc_0\propto P^{1/4}\quad\Rightarrow\quad c_-\propto P^{1/8}.$$

One absorbed oxygen atom now makes four independent particles, two vacancies and two holes, instead of two. Raising the pressure raises the hole concentration too, and those holes make the next charged vacancy harder to form. The derivation assumes dilute, noninteracting defects, nondegenerate holes and no dopants.

**Q:** So is it the charge that matters, or the holes?

**A:** The self-produced holes. Suppose fixed acceptors supply a hole concentration far above $c_-$. Then $p$ is constant, and $c_-=Kc_0/p\propto P^{1/4}$, although every one of these vacancies is charged.

This was tested by minimizing the counted free energy numerically, without using the mass-action law, for $10^8$ copper atoms, $10^7$ hole states and a hundredfold change of pressure. With neutral and charged vacancies coexisting and no acceptors, the exponents were 0.2500 and 0.1250. With $10^6$ acceptors the charged vacancies gave 0.2501.

**Q:** My balance measures growth, not concentration. Does the vacancy flux inherit the same exponent?

**A:** We need the flux first, because charged vacancies do not diffuse independently of the holes. Let $x$ run from the metal at $x=0$ to the gas at $x=X$. Vacancies are plentiful at the gas side and move inward, which is copper moving outward. With an electric field $\mathcal E$ along $x$, the vacancy charge $-e$ and the hole charge $+e$ give

$$J_V=-D_V\left(\frac{dc_-}{dx}+\frac{e\mathcal E}{kT}c_-\right),\qquad
J_h=-D_h\left(\frac{dp}{dx}-\frac{e\mathcal E}{kT}p\right).$$

No external circuit is attached, so the current $e(J_h-J_V)$ vanishes. In a scale much thicker than the screening length, $p=c_-$ to good accuracy. Equating the fluxes gives

$$(D_h+D_V)\frac{e\mathcal E}{kT}c_-=(D_h-D_V)\frac{dc_-}{dx}.$$

Insert this field in $J_V$:

$$J_V=-D_V\left[1+\frac{D_h-D_V}{D_h+D_V}\right]\frac{dc_-}{dx}
=-\frac{2D_hD_V}{D_h+D_V}\frac{dc_-}{dx}.$$

For $D_h\gg D_V$ this becomes $-2D_V\,dc_-/dx$. The fast holes try to run inward ahead of the vacancies. The resulting field points outward, holding the holes back and pulling the negative vacancies inward.

As a test, the drift-diffusion equations were solved together with Poisson's equation, with neutrality imposed at the two ends but not inside. For $D_h/D_V=5$ and an inner concentration one-fifth of the outer one, the factor multiplying $D_V$ came out as 1.6670. The formula gives $10/6=1.6667$.

**Q:** Then charged vacancies have an extra factor of two. Does that spoil the comparison?

**A:** It changes the prefactor, not the exponent. It also has a simple thermodynamic origin. Nearly stoichiometric Cu$_2$O in local equilibrium keeps $2\mu_{\rm Cu}+\mu_{\rm O}$ constant. Since $d\mu_{\rm O}=\tfrac12kT\,d\ln P$,

$$d\mu_{\rm Cu}=-\tfrac14kT\,d\ln P .$$

Here $P$ inside the scale means the oxygen pressure that would be in equilibrium with the oxide at that point. Making a charged vacancy and a hole amounts to removing a neutral copper atom, so their electrochemical potentials add up to $-\mu_{\rm Cu}$ plus a constant. Very mobile holes need almost no gradient of their own potential to carry the required flux. The whole gradient then acts on the vacancies:

$$J_V=-\frac{D_Vc_-}{kT}\,\frac{d(-\mu_{\rm Cu})}{dx}
=-\frac{D_Vc_-}{4}\frac{d\ln P}{dx}.$$

The diffusion result agrees, because $dc_-=(c_-/8)\,d\ln P$ and $2D_V/8=D_V/4$. For neutral vacancies $dc_0=(c_0/4)\,d\ln P$, and $-D_V\,dc_0/dx$ gives the same expression with $c_0$ in place of $c_-$. The doubled diffusion coefficient compensates the halved exponent in the local flux law.

**Q:** Now turn that into a growth law, please.

**A:** Let $N$ be the number of Cu$_2$O formula units per volume. Two copper atoms arriving at the gas side build one unit, so

$$\frac{dX}{dt}=\frac{|J_V|}{2N}.$$

The few vacancies stored in the scale hardly affect the copper balance, so the flux is nearly the same at every depth. Integrating it across the scale gives, for charged vacancies,

$$|J_V|X=2D_V\left[c_-(P_o)-c_-(P_i)\right].$$

The outer pressure $P_o$ is that of the gas, provided the surface reaction is fast. The inner pressure $P_i$ is the dissociation pressure, at which Cu and Cu$_2$O coexist. Therefore

$$X\frac{dX}{dt}=k,\qquad
k_-=\frac{D_V}{N}\left[c_-(P_o)-c_-(P_i)\right]\propto P_o^{1/8}-P_i^{1/8},$$

and $X^2=2kt$ if the initial thickness is negligible. For neutral vacancies the factor 2 in the flux is absent:

$$k_0=\frac{D_V}{2N}\left[c_0(P_o)-c_0(P_i)\right]\propto P_o^{1/4}-P_i^{1/4}.$$

So the statement about scaling rates needs a condition. The exponents 1/8 and 1/4 belong to the concentrations. The growth constant acquires them in the limit $P_i/P_o\to0$.

**Q:** Surely the dissociation pressure is so low that I can drop it?

**A:** An eighth root makes small numbers large. Differentiate $k\propto P_o^{1/n}-P_i^{1/n}$ at fixed temperature, and hence fixed $P_i$:

$$\frac{d\ln k}{d\ln P_o}
=\frac{(1/n)P_o^{1/n}}{P_o^{1/n}-P_i^{1/n}}
=\frac{1/n}{1-(P_i/P_o)^{1/n}} .$$

For copper at 1000 °C take an illustrative $P_i=5\times10^{-5}$ Torr and $P_o=10$ Torr. Thermochemical data put the real dissociation pressure several times higher, at a few $10^{-4}$ Torr. That would raise the charged-vacancy slope found below from 0.160 to between 0.17 and 0.18, and the pressure thresholds further down in proportion to $P_i$. The pressure ratio is $5\times10^{-6}$, but its eighth root is 0.2175. The slope on a log-log plot is then

$$\frac{0.125}{1-0.2175}=0.160 .$$

For neutral vacancies the fourth root is 0.0473, and the slope is $0.25/(1-0.0473)=0.262$.

To bring the slope within 5% of its limit, relative to that limit, requires $1/(1-r)=1.05$, where $r=(P_i/P_o)^{1/n}$. Hence $r=1/21$ and $P_o=21^nP_i$. For $n=4$ this is 9.7 Torr. For $n=8$ it is about $1.9\times10^6$ Torr, far above the rough 100 Torr at which CuO forms at this temperature. With these inputs, a raw log-log plot for a scale of Cu$_2$O alone cannot come that close to 1/8.

**Q:** Can you give me actual thicknesses?

**A:** For a model scale, yes; a real one grows several times thicker, as the last answer explains. Take $c_-=5\times10^{18}$ cm$^{-3}$ at 10 Torr and $D_V=2\times10^{-5}$ cm$^2$/s. A mass density of 6.0 g/cm$^3$ gives $N=2.525\times10^{22}$ cm$^{-3}$, so $c_-/N=1.980\times10^{-4}$. Then

$$k_-=(2\times10^{-5})(1.980\times10^{-4})(1-0.2175)
=3.10\times10^{-9}\ \mathrm{cm^2/s}.$$

After one hour,

$$X=\sqrt{2(3.10\times10^{-9})(3600)}\ \mathrm{cm}
=4.7\times10^{-3}\ \mathrm{cm}=47\ \mu\mathrm m.$$

For comparison, give neutral vacancies the same concentration at 10 Torr and the same $D_V$. Their constant is

$$k_0=\tfrac12(2\times10^{-5})(1.980\times10^{-4})(1-0.0473)
=1.89\times10^{-9}\ \mathrm{cm^2/s},$$

which gives 37 µm. Over a wider pressure range, at fixed temperature:

| $P_o$ (Torr) | charged, $X$ after 1 h (µm) | neutral, $X$ after 1 h (µm) |
|---|---|---|
| 1 | 39 | 27 |
| 10 | 47 | 37 |
| 50 | 54 | 45 |

Between 1 and 50 Torr, $k$ grows by a factor 1.89 for charged vacancies, where the pure power $50^{1/8}$ would give 1.63. For neutral vacancies the factor is 2.81, against 2.66 for $50^{1/4}$. Thickness at fixed time varies as $\sqrt k$, so its pressure exponent is half that of $k$.

The growth law was also tested by a moving-boundary calculation that keeps the stored vacancies. From runs at 8 and 12.5 Torr it gave slopes of 0.1598 for charged and 0.2624 for neutral vacancies, against 0.1597 and 0.2624 from the formula at 10 Torr. Storage and numerical error together shifted $k$ by at most $1.4\times10^{-4}$ of its value.

**Q:** If I measure a slope of 0.16, might I mistake it for a mixture of charged and neutral vacancies?

**A:** Yes. Suppose both species carry copper with the same $D_V$ and exchange holes rapidly. Neutral vacancies carry no current, so the zero-current argument still applies to the charged ones, and the two contributions add:

$$k=\frac{D_V}{2N}\left[2\Delta c_-+\Delta c_0\right],$$

where $\Delta$ means the outer value minus the inner value. If you drop the inner values, the slope becomes

$$\frac{2c_-/8+c_0/4}{2c_-+c_0}=\frac{1+f}{4(2+f)},\qquad f=\frac{c_0}{c_-}.$$

Setting this equal to 0.160 gives $1+f=0.64(2+f)$, so $f=0.28/0.36\approx0.8$. You would infer nearly as many neutral vacancies as charged ones from a model scale that contains none.

A true equal mixture at 10 Torr, with the inner values kept, has slope

$$\frac{2/8+1/4}{2(1-0.2175)+(1-0.0473)}=0.199 .$$

For charged vacancies alone, plot $k$ against $P_o^{1/8}$ instead. The model predicts a straight line that reaches zero at $P_o=P_i$. In the ideal model the independently known dissociation pressure then checks the intercept, which a raw log-log slope does not. The check is very sensitive, because $P_i$ is the eighth power of the intercept. Between 1 and 50 Torr, either 20% neutral vacancies or the Coulomb attraction estimated below leaves the plot straight to better than 1% but raises the inferred $P_i$ about fivefold. The measured dissociation pressure is known much better than that, so it can reveal such a departure from the ideal model, but not which of the two causes it. An error in $P_i$ matters for the slope: making $P_i$ ten times smaller or larger changes 0.160 to 0.149 or 0.176.

**Q:** What happens to growth if acceptors fix the hole concentration?

**A:** Assume they are immobile, uniformly distributed and much more numerous than the vacancies. The flux law $|J_V|=(D_Vc_-/4)\,|d\ln P/dx|$ still holds for fast holes, but now $c_-\propto P^{1/4}$. Thus $c_-\,d\ln P=4\,dc_-$, and

$$k=\frac{1}{2N}\int_{P_i}^{P_o}\frac{D_Vc_-}{4}\,d\ln P
=\frac{D_V}{2N}\left[c_-(P_o)-c_-(P_i)\right].$$

The growth law has the same form as for neutral vacancies. The factor 2 has disappeared because the large hole background needs hardly any field to keep the current zero. A measured exponent near 1/4 therefore does not by itself prove that the vacancies are neutral.

**Q:** At $5\times10^{18}$ charges per cubic centimetre, can you really ignore their attraction?

**A:** Not if the second digit of the exponent matters. In Gaussian units, with a rough dielectric constant $\varepsilon=7$, the length $\ell=e^2/(\varepsilon kT)$ is 1.9 nm. An extended Debye–Hückel estimate replaces $c_-^2$ in the mass-action law by $\gamma^2c_-^2$, with

$$\ln\gamma=-\frac{y}{1+y},\qquad y=\frac{\ell}{2}\sqrt{8\pi\ell c_-}.$$

The closest distance has been set to $\ell/2$. Closer pairs are regarded as neutral vacancies. Since $y\propto c_-^{1/2}$,

$$\frac{d\ln\gamma}{d\ln c_-}=-\frac{y}{2(1+y)^2},\qquad
\frac{d\ln c_-}{d\ln P}=\frac{1/8}{1-y/[2(1+y)^2]} .$$

Attraction makes additional charged defects cheaper, so it raises the exponent. With the mass-action constant held fixed, the concentration at 10 Torr rises to about $7\times10^{18}$ cm$^{-3}$, and its exponent becomes 0.141 instead of 0.125. The growth slope follows from the integral for $k$:

$$\frac{d\ln k}{d\ln P_o}=\frac{c_-(P_o)}{\int_{P_i}^{P_o}c_-\,d\ln P}.$$

It becomes 0.171 instead of 0.160. This counts only the free charges. The close pairs, regarded here as neutral vacancies, would also carry copper; with the same diffusion coefficient they would raise the slope further, to between 0.18 and 0.21 as the assumed contact distance of a pair falls from 0.5 to 0.2 nm. This pair count is classical, although the thermal wavelength of a hole of mass $0.6\,m$ is 2.7 nm, longer than $\ell/2$. Summing instead the quantum states of such a hole within $\ell/2$ of a point charge gives about 0.18, the low end of the range. These are estimates of size, not precise corrections.

The other effects sized here are smaller. Holes fill about 5% of the effective valence-band states, and this degeneracy lowers the growth slope to 0.159. With a rough hot band gap of 1.7 eV, thermally excited electrons at the metal side amount to a few tenths of a percent of the holes; a gap of 1.5 eV would make it about 2%. A hole mobility of 10 cm$^2$/(V s) gives $D_V/D_h=1.8\times10^{-5}$, so the fast-hole limit is safe. The screening length at the metal side is 4.4 nm, much less than the scale thickness.

**Q:** How closely does this resemble my furnace?

**A:** The temperature and pressures are in the regime of real copper oxidation, but the growth rate is too low. Published scaling rates and copper tracer diffusion near 1000 °C correspond to roughly 200 µm after one hour, not 47 µm, so the product $D_Vc_-$ assumed here is more than ten times too small. This product sets the thickness but cancels from the slopes of the ideal model. The Coulomb correction does depend on the concentration. If $c_-$ is higher than assumed, the same estimate leaves the part from free charges almost unchanged, but close pairs become more numerous and raise the slope further. Hole degeneracy, which lowers the slope, grows as well. The dissociation pressure used is also on the low side. The assumption of a single vacancy species is the doubtful one in real Cu$_2$O. An equal mixture with equal diffusion coefficients moves the slope from 0.160 to 0.199. Attraction between the charges, with close pairs included, moves it by about half that amount in the quantum estimate, and by a similar amount only at the upper end of the classical range. Acceptor impurities can move it further towards the neutral value. Grain-boundary transport, a slow surface reaction and cracking of the scale are outside the model, and their effect has not been sized.

The pressure range matters as well. Air contains roughly 160 Torr of oxygen, above the rough CuO onset used here. Once a CuO layer covers the Cu$_2$O and local equilibrium holds, the outer face of the Cu$_2$O sits at the Cu$_2$O/CuO coexistence pressure. Its vacancy concentration then no longer follows the gas, and neither exponent can be read from the growth of that layer. To look for the charged-vacancy law, stay below the CuO onset, verify parabolic growth, and include in the fit a reliable $P_i$ for your temperature. Even then, do not expect exactly 1/8. At the concentration assumed here, the estimated attraction would make a fit of $k\propto P_o^m-P_i^m$ between 1 and 50 Torr give $m\approx0.14$ for free charges alone, and 0.15 to 0.185 over the classical range of close pairs. The numerical output below lists the model inputs and the ideal, free-charge and degeneracy results; the close-pair estimates, the fitted $m$ and the comparisons with real copper are not part of it.

## Numbers as computed

```
Temperature: 1273.15 K; kT: 0.1097 eV
Rough dissociation pressure: 5.0e-05 Torr
Rough CuO onset pressure: 100 Torr
Vacancies at 10 Torr: 5.0e+18 cm^-3
Rough mass density: 6.0 g/cm^3
Formula units: 2.525e+22 cm^-3
Vacancies per formula unit: 1.980e-04
Vacancy diffusion coefficient: 2.0e-05 cm^2/s
Hole mobility: 10 cm^2/(V s)
Counted exponent, neutral: 0.2500
Counted exponent, charged, own holes: 0.1250
Counted exponent, charged, pinned holes: 0.2501
Ambipolar test, D_h/D_V: 5
Ambipolar factor, Poisson solution: 1.6670
Ambipolar factor, formula: 1.6667
charged, 1 Torr: k = 2.109e-09 cm^2/s, X(1 h) = 39.0 um
charged, 10 Torr: k = 3.099e-09 cm^2/s, X(1 h) = 47.2 um
charged, 50 Torr: k = 3.981e-09 cm^2/s, X(1 h) = 53.5 um
neutral, 1 Torr: k = 1.020e-09 cm^2/s, X(1 h) = 27.1 um
neutral, 10 Torr: k = 1.886e-09 cm^2/s, X(1 h) = 36.9 um
neutral, 50 Torr: k = 2.867e-09 cm^2/s, X(1 h) = 45.4 um
charged: k(50 Torr)/k(1 Torr) = 1.888; pure power 1.631
charged: (P_in/P_out)^(1/8) at 10 Torr = 0.2175
charged: apparent exponent at 10 Torr = 0.1597; simulated 0.1598
charged: exponent with P_in/10, P_in*10 = 0.1494, 0.1761
charged: P_out for exponent within 5% of 1/8 = 1.89e+06 Torr
neutral: k(50 Torr)/k(1 Torr) = 2.811; pure power 2.659
neutral: (P_in/P_out)^(1/4) at 10 Torr = 0.0473
neutral: apparent exponent at 10 Torr = 0.2624; simulated 0.2624
neutral: exponent with P_in/10, P_in*10 = 0.2568, 0.2730
neutral: P_out for exponent within 5% of 1/4 = 9.72e+00 Torr
Equal mixture: apparent exponent = 0.1986; simulated 0.1986
Largest shift of k from stored vacancies: 1.4e-04
Rough dielectric constant: 7
Length e^2/(eps kT): 1.875 nm
Coulomb estimate, concentration exponent: 0.1411
Coulomb estimate, apparent k exponent: 0.1706
Rough hole mass: 0.6 m; electron mass: 1.0 m
Holes / valence-band states at 10 Torr: 0.0490
Degeneracy, concentration exponent: 0.1239
Degeneracy, apparent k exponent: 0.1592
Rough hot band gap: 1.7 eV
Electrons / holes at metal side: 3.5e-03
Hole diffusion coefficient: 1.097 cm^2/s
D_V/D_h: 1.8e-05
Screening length at metal side: 4.42 nm
```
